**Marcus-Hush-Chidsey rates and their Butler-Volmer limit**

For large reorganisation energy $\lambda$, the electrode rate near equilibrium tends to $(\Gamma/\hbar)\,\pi kT\,(4\pi\lambda kT)^{-1/2}e^{-\lambda/4kT}e^{\mp e\eta/2kT}$, with minus for reduction and plus for oxidation. Here $\Gamma=2\pi\rho V^2$, $\rho$ is the metal's density of states per atom, $V$ the coupling and $\eta$ the potential relative to the formal potential. The program asserts the one-level rate against a Boltzmann average, the window integral and its moments against quadrature, and the continuum rate against a sum over discrete levels. It also asserts the bounds on the ratio to Butler-Volmer, detailed balance, the slope of one half at equilibrium, the large-$\lambda$ corrections and the saturation at strong drive. For $\lambda=1.2$ eV at 298.15 K, the full rate at equilibrium is 0.953 of the limiting formula, and the oxidation slope falls from 0.500 to 0.462 at 0.1 V. Estimates with rough inputs show that, for ions held at the reaction plane in a 1:1 electrolyte, the double layer can lower the rate tenfold and the apparent oxidation slope to 0.32. Both effects are weaker when the ions are spread over the 0.1 nm decay length used for the surface rate. The output also sizes transport, ohmic drop, vibrational tunnelling, band structure, solvent dynamics and temperature.

## Program and output

```python
"""
Result under test: for large reorganisation energy lam, the Marcus-Hush-Chidsey
(MHC) electrode rate near equilibrium becomes Butler-Volmer (BV):
  k = (Gamma/hbar) * pi*kT/sqrt(4 pi lam kT) * exp(-lam/4kT) * exp(-+ e*eta/2kT)
with minus for reduction and plus for oxidation.
Gamma = 2 pi rho V^2, rho = metal DOS per atom (1/eV), V = coupling (eV),
eta = electrode potential minus formal potential (V), energies in eV from the
Fermi level, h = e*eta/kT, L = lam/kT, R = k_MHC/k_BV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import expit

hbar = sc.hbar / sc.e
kB = sc.k / sc.e
T = 298.15
kT = kB * T
lam, V, rho = 1.2, 0.005, 0.3
Gamma = 2 * np.pi * rho * V**2
decay_cm = 0.1e-7          # decay length of V^2, 0.1 nm in cm
GRID = np.arange(-4000, 4001) * 0.05   # level energy / kT


def level_rate(dG, lam, kT, V2=V**2):
    """Golden-rule Marcus rate (1/s) between one metal level and the ion."""
    gauss = np.exp(-(lam + dG)**2 / (4 * lam * kT))
    return 2 * np.pi * V2 / hbar * gauss / np.sqrt(4 * np.pi * lam * kT)


def mhc(eta, direction, lam=lam, kT=kT, shape=lambda e: 1.0):
    """MHC rate (1/s); direction 'red' or 'ox'; shape = relative DOS."""
    e = GRID * kT
    if direction == 'red':
        terms = expit(-GRID) * level_rate(eta - e, lam, kT)
    else:
        terms = expit(GRID) * level_rate(e - eta, lam, kT)
    return rho * np.sum(terms * shape(e)) * 0.05 * kT


def bv(eta, direction, lam=lam, kT=kT):
    """Limiting Butler-Volmer rate (1/s)."""
    sign = -1 if direction == 'red' else 1
    pre = Gamma / hbar * np.pi * kT / np.sqrt(4 * np.pi * lam * kT)
    return pre * np.exp(-lam / (4 * kT) + sign * eta / (2 * kT))


def slope(eta, direction, lam=lam):
    """Transfer coefficient from a central difference of the MHC rate."""
    d = 0.01 * kT
    sign = -1 if direction == 'red' else 1
    up, down = mhc(eta + d, direction, lam), mhc(eta - d, direction, lam)
    return sign * kT * np.log(up / down) / (2 * d)


# One-level rate from a Boltzmann average over the solvent coordinate q
dG_test, dq = -0.1, 1e-4
q_cross = (lam + dG_test) / (2 * lam)
weight = lambda q: np.exp(-lam * q * q / kT)
inside = quad(weight, q_cross - dq, q_cross + dq, epsabs=0)[0]
total = quad(weight, -2, 2, points=[0], epsabs=0)[0]
delta_avg = inside / total / (4 * lam * dq)
direct = 2 * np.pi * V**2 / hbar * delta_avg
assert abs(direct / level_rate(dG_test, lam, kT) - 1) < 1e-4

# Window integral and moments of the contributing levels
window = quad(lambda x: expit(-x) * np.exp(x / 2), -80, 80, points=[0])[0]
moment = [quad(lambda x: x**n / (2 * np.cosh(x / 2)), -120, 120,
               points=[0], limit=200)[0] / window for n in (2, 4)]
assert abs(window / np.pi - 1) < 1e-8
assert abs(moment[0] / np.pi**2 - 1) < 1e-7
assert abs(moment[1] / (5 * np.pi**4) - 1) < 1e-7

# A finite set of metal levels gives the same rate as the continuum
n_atoms = 300
levels = (np.arange(-900, 901) + 0.3) / (n_atoms * rho)
discrete = np.sum(expit(-levels / kT)
                  * level_rate(0.05 - levels, lam, kT, V**2 / n_atoms))
assert abs(discrete / mhc(0.05, 'red') - 1) < 1e-8

# Rigorous bounds, exact detailed balance and exact slope at equilibrium
for L in (5, 20, 47, 200):
    for h in (0, 2, 8, 20):
        red, ox = mhc(h * kT, 'red', L * kT), mhc(h * kT, 'ox', L * kT)
        R = red / bv(h * kT, 'red', L * kT)
        assert np.exp(-(np.pi**2 + h * h) / (4 * L)) <= R <= 1
        assert abs(red / ox * np.exp(h) - 1) < 1e-9
    assert abs(slope(0, 'red', L * kT) - 0.5) < 1e-8
    assert abs(slope(0, 'ox', L * kT) - 0.5) < 1e-8


# Large-L expansion: the remainder must fall as 1/L^3
def log_series(h, L):
    s = np.pi**2 + h * h
    return -s / (4 * L) + np.pi**2 * s / (8 * L * L)


rest = []
for L in (200, 400):
    R = mhc(2 * kT, 'red', L * kT) / bv(2 * kT, 'red', L * kT)
    rest.append(np.log(R) - log_series(2, L))
assert 7 < rest[0] / rest[1] < 8.5
L, h = 400, 3
slope_series = h / (2 * L) - np.pi**2 * h / (4 * L * L)
assert abs(slope(h * kT, 'red', L * kT) - 0.5 - slope_series) < 3e-6
assert abs(slope(h * kT, 'ox', L * kT) - 0.5 + slope_series) < 3e-6

# Strong drive: half the ceiling at e*eta = lam, then saturation
assert abs(mhc(lam, 'ox') / (Gamma / hbar) - 0.5) < 1e-9
assert abs(mhc(2.5 * lam, 'ox') / (Gamma / hbar) - 1) < 1e-3

# Worked example: standard rate constant and currents
k_full, k_bv = mhc(0, 'ox'), bv(0, 'ox')
k0 = k_full * decay_cm
conc = 1e-4                # mol/cm3 of each ion
F = sc.e * sc.N_A
j0 = 1e3 * F * conc * k0
part = expit(-GRID) * level_rate(-GRID * kT, lam, kT)
share = part[np.abs(GRID) <= np.pi].sum() / part.sum()

# Mass transport, solved from the surface concentrations
D, layer_cm, eta_op = 5e-6, 2e-3, 0.05
jL = 1e3 * F * D * conc / layer_cm
a = 1e3 * F * conc * decay_cm * mhc(eta_op, 'ox')
b = 1e3 * F * conc * decay_cm * mhc(eta_op, 'red')
j_kin = a - b
j_real = brentq(lambda j: a * (1 - j / jL) - b * (1 + j / jL) - j, 0, jL)
assert abs(j_real / (j_kin / (1 + (a + b) / jL)) - 1) < 1e-8
conductivity, gap_cm = 0.5, 1.0
ohmic_mV = j_real * gap_cm / conductivity

# Double layer: Helmholtz capacitor in series with a diffuse layer
offset, C_H, eps = 0.3, 0.2, 78 * sc.epsilon_0
ions = 1000 * sc.N_A       # 1 mol/L of a 1:1 electrolyte, per m3
debye = np.sqrt(eps * sc.k * T / (2 * ions * sc.e**2))


def phi2(eta):
    """Potential (V) at the reaction plane."""
    def balance(p):
        diffuse = eps * kT / debye * 2 * np.sinh(p / (2 * kT))
        return C_H * (offset + eta - p) - diffuse
    return brentq(balance, 0, offset + eta, xtol=1e-14)


p2 = phi2(0)
y0 = p2 / kT
profile = solve_ivp(lambda x, y: [y[1], np.sinh(y[0])], (0, 6),
                    [y0, -2 * np.sinh(y0 / 2)], rtol=1e-10, atol=1e-12)
assert abs(profile.y[0, -1]) < 0.01


def ox_layer(eta):
    p = phi2(eta)
    return np.exp(-2 * p / kT) * mhc(eta - p, 'ox')


red_layer = np.exp(-3 * y0) * mhc(-p2, 'red')
assert abs(ox_layer(0) / red_layer - 1) < 1e-9
layer_factor = ox_layer(0) / k_full
assert abs(layer_factor / np.exp(-2.5 * y0) - 1) < 0.02
d = 1e-4
layer_slope = kT * np.log(ox_layer(d) / ox_layer(-d)) / (2 * d)
dphi = (phi2(d) - phi2(-d)) / (2 * d)
assert abs(layer_slope - (0.5 - 2.5 * dphi)) < 0.02

# Tunnelling of the metal-oxygen vibration, checked with oscillator matrices
lam_in = 0.4
quantum = sc.h * sc.c * 450e2 / sc.e
S = lam_in / quantum
n = 100
low = np.diag(np.sqrt(np.arange(1, n)), 1)
H_r = quantum * np.diag(np.arange(n))
H_p = H_r + quantum * (np.sqrt(S) * (low + low.T) + S * np.eye(n))
overlap = np.trace(expm(-H_r / (2 * kT)) @ expm(-H_p / (2 * kT)))
overlap /= np.trace(expm(-H_r / kT))
exponent = S * np.tanh(quantum / (4 * kT))
assert abs(np.log(overlap) + exponent) < 1e-6
tunnel_factor = np.exp(lam_in / (4 * kT) - exponent)

# Other neglected effects
curved = mhc(0, 'ox', shape=lambda e: 1 + e**2) / k_full - 1
tilted = mhc(0.1, 'ox', shape=lambda e: 1 + e) / mhc(0.1, 'ox') - 1
tau = 0.5e-12              # solvent relaxation time, s
visit = (np.pi * kT)**2 * tau / (2 * 2 * lam * kT)
hop = Gamma / hbar * visit
warm = mhc(0, 'ox', kT=kB * 313.15) / k_full
stiffer = mhc(0, 'ox', lam=lam + 0.1) / k_full

print(f"temperature {T:.2f} K, kT = {kT*1e3:.2f} meV")
print(f"lambda = {lam:.2f} eV, lambda/kT = {lam/kT:.2f}")
print(f"barrier lambda/4 = {lam/4:.3f} eV")
print(f"coupling V = {V*1e3:.1f} meV, DOS = {rho:.2f} per eV per atom")
print(f"decay length = {decay_cm*1e7:.2f} nm")
print(f"Gamma = {Gamma*1e6:.2f} ueV, Gamma/hbar = {Gamma/hbar:.3e} 1/s")
print(f"window integral / kT = {window:.6f}")
print(f"window pi kT = {window*kT*1e3:.2f} meV")
print(f"second moment = {moment[0]:.4f}, fourth = {moment[1]:.3f} (kT units)")
print(f"share of rate from levels within +-pi kT (coarse sum) = {share:.3f}")
print(f"k at eta=0: MHC {k_full:.4e} 1/s, BV {k_bv:.4e} 1/s")
print(f"ratio R(0) = {k_full/k_bv:.4f}")
print(f"R(0) lower bound = {np.exp(-np.pi**2*kT/(4*lam)):.4f}")
print(f"R(0) two-term series = {np.exp(log_series(0, lam/kT)):.4f}")
print(f"standard rate constant: MHC {k0:.3e}, BV {k_bv*decay_cm:.3e} cm/s")
print(f"each ion {conc*1e3:.2f} mol/L, exchange current {j0:.2f} mA/cm2")
print(f"BV Tafel slope = {2*kT*np.log(10)*1e3:.1f} mV/decade")
print("oxidation: eta (V), h, k_MHC (1/s), k_BV (1/s), R, slope")
for eta in (0.0, 0.05, 0.1, 0.2, 0.5, lam):
    km, kb = mhc(eta, 'ox'), bv(eta, 'ox')
    print(f"  {eta:.2f} {eta/kT:6.2f} {km:.3e} {kb:.3e} "
          f"{km/kb:.3e} {slope(eta, 'ox'):.4f}")
print(f"remainder of ln R, L=200: {rest[0]:.3e}, L=400: {rest[1]:.3e}")
print("neglected effects, rough inputs:")
print(f"offset from zero charge {offset:.2f} V, C_H {C_H*100:.0f} uF/cm2")
print(f"1:1 electrolyte {ions/sc.N_A/1000:.1f} mol/L, Debye {debye*1e9:.3f} nm")
print(f"reaction-plane potential = {p2*1e3:.1f} mV, d/deta = {dphi:.4f}")
print(f"double-layer rate factor, ions at reaction plane = {layer_factor:.3f}")
print(f"apparent oxidation slope at eta=0, ions at reaction plane = {layer_slope:.3f}")
print(f"D = {D:.1e} cm2/s, diffusion layer = {layer_cm*1e4:.0f} um")
print(f"limiting current = {jL:.1f} mA/cm2")
print(f"at {eta_op*1e3:.0f} mV: kinetic {j_kin:.2f}, "
      f"with transport {j_real:.2f} mA/cm2")
print(f"ohmic drop over {gap_cm:.0f} cm at {conductivity:.1f} S/cm "
      f"= {ohmic_mV:.1f} mV")
print(f"vibration {quantum*1e3:.1f} meV, inner lambda {lam_in:.1f} eV")
print(f"vibrational tunnelling rate factor (exponent only) = {tunnel_factor:.3f}")
print(f"DOS 1+(e/1eV)^2: rate change at 0 V = {curved*100:.2f} %")
print(f"DOS 1+(e/1eV): rate change at 0.1 V = {tilted*100:.2f} %")
print(f"Gamma/kT = {Gamma/kT:.2e}")
print(f"solvent time {tau*1e12:.1f} ps, transfer chance per visit {hop:.1e}")
print(f"rate factor at 313.15 K = {warm:.3f}")
print(f"rate factor for lambda + 0.1 eV = {stiffer:.3f}")
print("all tests passed")
```

Running it gives:

```
temperature 298.15 K, kT = 25.69 meV
lambda = 1.20 eV, lambda/kT = 46.71
barrier lambda/4 = 0.300 eV
coupling V = 5.0 meV, DOS = 0.30 per eV per atom
decay length = 0.10 nm
Gamma = 47.12 ueV, Gamma/hbar = 7.159e+10 1/s
window integral / kT = 3.141593
window pi kT = 80.72 meV
second moment = 9.8696, fourth = 487.045 (kT units)
share of rate from levels within +-pi kT (coarse sum) = 0.763
k at eta=0: MHC 7.5122e+04 1/s, BV 7.8829e+04 1/s
ratio R(0) = 0.9530
R(0) lower bound = 0.9485
R(0) two-term series = 0.9539
standard rate constant: MHC 7.512e-04, BV 7.883e-04 cm/s
each ion 0.10 mol/L, exchange current 7.25 mA/cm2
BV Tafel slope = 118.3 mV/decade
oxidation: eta (V), h, k_MHC (1/s), k_BV (1/s), R, slope
  0.00   0.00 7.512e+04 7.883e+04 9.530e-01 0.5000
  0.05   1.95 1.951e+05 2.086e+05 9.355e-01 0.4810
  0.10   3.89 4.885e+05 5.519e+05 8.851e-01 0.4620
  0.20   7.78 2.740e+06 3.864e+06 7.092e-01 0.4241
  0.50  19.46 2.008e+08 1.326e+09 1.514e-01 0.3118
  1.20  46.71 3.580e+10 1.093e+15 3.274e-05 0.0812
remainder of ln R, L=200: -1.970e-05, L=400: -2.547e-06
neglected effects, rough inputs:
offset from zero charge 0.30 V, C_H 20 uF/cm2
1:1 electrolyte 1.0 mol/L, Debye 0.303 nm
reaction-plane potential = 23.5 mV, d/deta = 0.0736
double-layer rate factor, ions at reaction plane = 0.102
apparent oxidation slope at eta=0, ions at reaction plane = 0.324
D = 5.0e-06 cm2/s, diffusion layer = 20 um
limiting current = 24.1 mA/cm2
at 50 mV: kinetic 16.14, with transport 8.53 mA/cm2
ohmic drop over 1 cm at 0.5 S/cm = 17.1 mV
vibration 55.8 meV, inner lambda 0.4 eV
vibrational tunnelling rate factor (exponent only) = 1.408
DOS 1+(e/1eV)^2: rate change at 0 V = 0.55 %
DOS 1+(e/1eV): rate change at 0.1 V = 0.89 %
Gamma/kT = 1.83e-03
solvent time 0.5 ps, transfer chance per visit 1.9e-03
rate factor at 313.15 K = 1.789
rate factor for lambda + 0.1 eV = 0.364
all tests passed
```
